# Why Better Filler Barely Helps a Composite of Separated Spheres: verification in Python

```python
"""
Result under test: Maxwell's conductivity of a dispersion of spheres,
  K = k_eff/k_m = 1 + 3*phi*(r-1)/(r+2-phi*(r-1)),  r = k_f/k_m,
saturates at (1+2*phi)/(1-phi) when the filler conductivity k_f grows.
k_m: matrix conductivity; phi: filler volume fraction; G: mean gradient.
In this formula the shortfall from saturation, as a fraction of the
maximum gain (saturated K minus 1), equals (gradient in filler)/G.
The radial heat equation of a coated sphere supplies an independent check.
Three-dimensional periodic arrays show where the approximation changes.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags


def maxwell(contrast, phi):
    return 1 + 3*phi*(contrast-1)/(contrast+2-phi*(contrast-1))


def saturation(phi):
    return (1+2*phi)/(1-phi)


def coated_sphere(k_filler, k_matrix, phi, resistance_over_radius=0.0):
    """Integrate T=F(s)*cos(theta), core radius 1; q=s^2*k*dF/ds."""
    outer = phi**(-1/3)

    def integrate(start, stop, state, conductivity):
        def slope(s, y):
            return [y[1]/(conductivity*s*s), 2*conductivity*y[0]]
        result = solve_ivp(slope, (start, stop), state, method="DOP853",
                           rtol=1e-11, atol=1e-14)
        assert result.success
        return result.y[:, -1]

    start = 0.01
    f_core, q_core = integrate(start, 1.0,
                               [start, k_filler*start**2], k_filler)
    f_shell = f_core + resistance_over_radius*q_core
    f_outer, q_outer = integrate(1.0, outer, [f_shell, q_core], k_matrix)
    enhancement = q_outer/(outer*f_outer*k_matrix)
    gradient_ratio = f_core/(f_outer/outer)
    filler_share = q_core*f_core/(q_outer*f_outer)
    return enhancement, gradient_ratio, filler_share


def conjugate_gradient(matrix, source):
    solution = np.zeros_like(source)
    residual = source.copy()
    direction = residual.copy()
    square = residual @ residual
    target = 1e-18*square
    for _ in range(6000):
        product = matrix @ direction
        step = square/(direction @ product)
        solution += step*direction
        residual -= step*product
        new_square = residual @ residual
        if new_square < target:
            return solution
        direction = residual + (new_square/square)*direction
        square = new_square
    raise RuntimeError("conjugate gradients did not converge")


def periodic_array(width, height, contrast, n):
    """Finite volumes in one octant of a cell with a sphere of radius 1.
    Heat flows along the height; symmetry makes the side faces insulating."""
    spacing = np.array([width, width, height])/(2*n)
    centres = [(np.arange(n)+0.5)*h for h in spacing]
    position = np.meshgrid(*centres, indexing="ij")
    index = np.arange(n**3).reshape(n, n, n)
    area = np.prod(spacing)/spacing

    def conductance(axis, start, length):
        transverse = sum(position[j]**2 for j in range(3) if j != axis)
        half_chord = np.sqrt(np.maximum(1-transverse, 0))
        inside = np.clip(half_chord-start, 0, length)
        return area[axis]/(inside/contrast + length-inside)

    size = n**3
    diagonal = np.zeros(size)
    rows, columns, entries = [], [], []
    for axis in range(3):
        links = conductance(axis, position[axis], spacing[axis])
        links = np.take(links, np.arange(n-1), axis=axis).ravel()
        low = np.take(index, np.arange(n-1), axis=axis).ravel()
        high = np.take(index, np.arange(1, n), axis=axis).ravel()
        diagonal += np.bincount(low, links, size)
        diagonal += np.bincount(high, links, size)
        rows += [low, high]
        columns += [high, low]
        entries += [-links, -links]
    bottom = conductance(2, 0.0, spacing[2]/2)[:, :, 0].ravel()
    top = conductance(2, position[2], spacing[2]/2)[:, :, -1].ravel()
    bottom_id, top_id = index[:, :, 0].ravel(), index[:, :, -1].ravel()
    diagonal[bottom_id] += bottom
    diagonal[top_id] += top
    source = np.zeros(size)
    source[top_id] = top
    off_diagonal = coo_matrix(
        (np.concatenate(entries),
         (np.concatenate(rows), np.concatenate(columns))),
        shape=(size, size)).tocsr()
    scale = 1/np.sqrt(diagonal)
    scaling = diags(scale)
    matrix = (scaling @ (off_diagonal+diags(diagonal)) @ scaling).tocsr()
    temperature = scale*conjugate_gradient(matrix, scale*source)
    heat_top = np.sum(top*(1-temperature[top_id]))
    heat_bottom = np.sum(bottom*temperature[bottom_id])
    assert abs(heat_top/heat_bottom-1) < 1e-4
    return heat_top*(height/2)/(width/2)**2


# Rough typical values for a silicone-like layer with ceramic filler.
phi = 0.30
k_matrix = 0.20
k_alumina = 30.0
k_diamond = 1500.0
radius = 5e-6
contact_resistance = 1e-7
layer_thickness = 100e-6
heat_flux = 10e4

# Closed formulas against numerical integration of the heat equation.
for fraction in (0.1, 0.3, 0.5):
    for contrast in (0.2, 5.0, 150.0, 7500.0):
        enhancement, gradient, share = coated_sphere(contrast, 1, fraction)
        assert abs(enhancement/maxwell(contrast, fraction)-1) < 1e-7
        denominator = contrast+2-fraction*(contrast-1)
        assert abs(gradient*denominator/3-1) < 1e-7
        matrix_gradient = (1-fraction*gradient)/(1-fraction)
        assert abs(gradient*(contrast+2)/(3*matrix_gradient)-1) < 1e-7
        cap = saturation(fraction)
        shortfall = (cap-enhancement)/(cap-1)
        assert abs(shortfall-gradient) < 1e-7
        step = 0.01
        plus = coated_sphere(contrast*np.exp(step), 1, fraction)[0]
        minus = coated_sphere(contrast*np.exp(-step), 1, fraction)[0]
        sensitivity = np.log(plus/minus)/(2*step)
        assert abs(sensitivity-share) < 1e-3*share+1e-7
        formula_share = fraction*contrast*(3/denominator)**2
        formula_share /= maxwell(contrast, fraction)
        assert abs(share/formula_share-1) < 1e-7
    huge = coated_sphere(1e8, 1, fraction)[0]
    assert abs(huge/saturation(fraction)-1) < 1e-6

cap = saturation(phi)
print(f"filler fraction: {phi:.2f}")
print(f"matrix conductivity: {k_matrix:.2f} W/(m K)")
print(f"saturated enhancement: {cap:.4f}")
print(f"saturated conductivity: {cap*k_matrix:.4f} W/(m K)")
print(f"saturated filler flux/(k_m G): {3/(1-phi):.4f}")

results = {}
for name, k_filler in (("alumina", k_alumina), ("diamond", k_diamond)):
    enhancement, gradient, share = coated_sphere(k_filler, k_matrix, phi)
    results[name] = enhancement
    contrast = k_filler/k_matrix
    drop = heat_flux*layer_thickness/(k_matrix*enhancement)
    print(f"{name} conductivity: {k_filler:.0f} W/(m K)")
    print(f"{name} contrast r: {contrast:.0f}")
    print(f"{name} enhancement: {enhancement:.4f}")
    print(f"{name} layer conductivity: {k_matrix*enhancement:.4f} W/(m K)")
    print(f"{name} filler gradient/G: {gradient:.6f}")
    print(f"{name} filler flux/(k_m G): {contrast*gradient:.4f}")
    print(f"{name} sensitivity to k_f: {100*share:.4f} percent")
    print(f"{name} layer temperature drop: {drop:.3f} K")

swap_gain = results["diamond"]/results["alumina"]-1
assert 0 < swap_gain < 0.02
print(f"layer thickness: {layer_thickness*1e6:.0f} um")
print(f"heat flux: {heat_flux/1e4:.0f} W/cm2")
print(f"filler conductivity ratio: {k_diamond/k_alumina:.0f}")
print(f"gain from alumina to diamond: {100*swap_gain:.3f} percent")

ninety = brentq(lambda r: (maxwell(r, phi)-1)/(cap-1)-0.9, 2, 1000)
numerical_ninety = coated_sphere(ninety, 1, phi)[0]
assert abs((numerical_ninety-1)/(cap-1)-0.9) < 1e-7
print(f"contrast for 90 percent of maximum gain: {ninety:.2f}")
print(f"filler conductivity there: {ninety*k_matrix:.2f} W/(m K)")

more_filler = coated_sphere(k_alumina, k_matrix, 0.40)[0]
better_matrix = coated_sphere(k_alumina, 2*k_matrix, phi)[0]
loading_gain = more_filler/results["alumina"]-1
matrix_gain = 2*better_matrix/results["alumina"]-1
assert loading_gain > 10*swap_gain and matrix_gain > 10*swap_gain
print(f"alumina gain, loading 0.30 to 0.40: {100*loading_gain:.2f} percent")
print(f"alumina gain, matrix k doubled: {100*matrix_gain:.2f} percent")

# Imperfect contact and reduced filler conductivity.
contact_results = []
print(f"filler radius: {radius*1e6:.1f} um")
print(f"rough contact resistance: {contact_resistance:.1e} m2 K/W")
for name, k_filler in (("alumina", k_alumina), ("diamond", k_diamond)):
    ratio = contact_resistance/radius
    reduced = k_filler/(1+ratio*k_filler)
    numerical = coated_sphere(k_filler, k_matrix, phi, ratio)[0]
    assert abs(numerical/maxwell(reduced/k_matrix, phi)-1) < 1e-7
    contact_results.append(numerical)
    print(f"{name} apparent k with contact: {reduced:.2f} W/(m K)")
    print(f"{name} enhancement with contact: {numerical:.4f}")
contact_gain = contact_results[1]/contact_results[0]-1
assert 0 < contact_gain < swap_gain
print(f"swap gain with contact resistance: {100*contact_gain:.3f} percent")
for name, k_filler in (("alumina", k_alumina), ("diamond", k_diamond)):
    halved = coated_sphere(k_filler/2, k_matrix, phi)[0]
    change = halved/results[name]-1
    print(f"{name} layer change if k_f halves: {100*change:.3f} percent")

# A dilute array checks the three-dimensional solver.
dilute_phi = 0.05
dilute_side = (4*np.pi/(3*dilute_phi))**(1/3)
dilute = periodic_array(dilute_side, dilute_side, 150, 48)
dilute_formula = maxwell(150, dilute_phi)
assert abs((dilute-1)/(dilute_formula-1)-1) < 0.05
print(f"dilute cubic array, fraction 0.05: {dilute:.4f}")
print(f"Maxwell value, fraction 0.05: {dilute_formula:.4f}")

# Even spacing and near-touching chains at the same filler fraction.
cubic_side = (4*np.pi/(3*phi))**(1/3)
gap_over_diameter = 0.01
chain_height = 2*(1+gap_over_diameter)
chain_width = np.sqrt(4*np.pi/(3*phi*chain_height))
print(f"chain gap/sphere diameter: {gap_over_diameter:.3f}")
array_gain = {}
array_value = {}
for name, width, height in (("cubic", cubic_side, cubic_side),
                            ("chain", chain_width, chain_height)):
    values = []
    for filler, k_filler in (("alumina", k_alumina),
                             ("diamond", k_diamond)):
        contrast = k_filler/k_matrix
        coarse = periodic_array(width, height, contrast, 24)
        fine = periodic_array(width, height, contrast, 48)
        shift = fine/coarse-1
        assert abs(shift) < (0.03 if name == "cubic" else 0.08)
        values.append(fine)
        print(f"{name} {filler} enhancement: {fine:.3f}; "
              f"mesh shift {100*shift:.2f} percent")
    array_value[name] = values
    array_gain[name] = values[1]/values[0]-1
    print(f"{name} swap gain: {100*array_gain[name]:.2f} percent")
assert abs(array_value["cubic"][0]/results["alumina"]-1) < 0.05
assert 0 < array_gain["cubic"] < 0.03
assert array_value["chain"][0] > cap
assert array_gain["chain"] > array_gain["cubic"]

print("verified")
```

It prints:

```
filler fraction: 0.30
matrix conductivity: 0.20 W/(m K)
saturated enhancement: 2.2857
saturated conductivity: 0.4571 W/(m K)
saturated filler flux/(k_m G): 4.2857
alumina conductivity: 30 W/(m K)
alumina contrast r: 150
alumina enhancement: 2.2498
alumina layer conductivity: 0.4500 W/(m K)
alumina filler gradient/G: 0.027959
alumina filler flux/(k_m G): 4.1938
alumina sensitivity to k_f: 1.5636 percent
alumina layer temperature drop: 22.225 K
diamond conductivity: 1500 W/(m K)
diamond contrast r: 7500
diamond enhancement: 2.2850
diamond layer conductivity: 0.4570 W/(m K)
diamond filler gradient/G: 0.000571
diamond filler flux/(k_m G): 4.2838
diamond sensitivity to k_f: 0.0321 percent
diamond layer temperature drop: 21.882 K
layer thickness: 100 um
heat flux: 10 W/cm2
filler conductivity ratio: 50
gain from alumina to diamond: 1.565 percent
contrast for 90 percent of maximum gain: 39.57
filler conductivity there: 7.91 W/(m K)
alumina gain, loading 0.30 to 0.40: 30.46 percent
alumina gain, matrix k doubled: 96.94 percent
filler radius: 5.0 um
rough contact resistance: 1.0e-07 m2 K/W
alumina apparent k with contact: 18.75 W/(m K)
alumina enhancement with contact: 2.2289
diamond apparent k with contact: 48.39 W/(m K)
diamond enhancement with contact: 2.2632
swap gain with contact resistance: 1.540 percent
alumina layer change if k_f halves: -1.531 percent
diamond layer change if k_f halves: -0.032 percent
dilute cubic array, fraction 0.05: 1.1545
Maxwell value, fraction 0.05: 1.1546
chain gap/sphere diameter: 0.010
cubic alumina enhancement: 2.293; mesh shift 0.05 percent
cubic diamond enhancement: 2.332; mesh shift 0.03 percent
cubic swap gain: 1.70 percent
chain alumina enhancement: 4.088; mesh shift 0.07 percent
chain diamond enhancement: 4.392; mesh shift -0.06 percent
chain swap gain: 7.43 percent
verified
```
